# Open-circuit Lorenz ratio of a nondegenerate ballistic conductor: a program that tests the result

```python
# Result under test: a nondegenerate ballistic conductor with a parabolic
# band in d dimensions has, at zero electric current,
#     K / (G T) = (d + 1)/2 * (k/e)^2,
# K = electronic heat conductance, G = electrical conductance, T = temperature.
# eta = (chemical potential - band edge)/kT, x = (energy - band edge)/kT,
# a = (d + 1)/2. Lorenz ratios are in units of (k/e)^2 unless labelled.
# The example is a gated InSb quantum well (d = 2) with rough parameters.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gamma

SOMMERFELD = np.pi**2 / 3

# ---- Reservoir currents from wavevector integrals (units kT = mass = 1) ----
nodes, weights = np.polynomial.legendre.leggauss(48)
k_nodes = 4.5 * (nodes + 1)
k_weights = 4.5 * weights


def wavevector_grid(d):
    """Energies and flux weights v_z d^dk for states moving forward."""
    energy = k_nodes**2 / 2
    flux_weight = k_weights * k_nodes
    for _ in range(d - 1):
        energy = np.add.outer(energy, k_nodes**2 / 2).ravel()
        flux_weight = np.multiply.outer(flux_weight, 2 * k_weights).ravel()
    return energy, flux_weight


def two_reservoir_ratios(d, eta, delta):
    """Seebeck, open-circuit and zero-voltage ratios from finite biases."""
    energy, flux_weight = wavevector_grid(d)

    def currents(voltage, temperature_step):
        hot, cold = 1 + temperature_step / 2, 1 - temperature_step / 2
        f_hot = 1 / (np.exp((energy - eta + voltage / 2) / hot) + 1)
        f_cold = 1 / (np.exp((energy - eta - voltage / 2) / cold) + 1)
        difference = flux_weight * (f_hot - f_cold)
        return difference.sum(), (energy * difference).sum()

    small = 1e-4
    conductance = -currents(small, 0.0)[0] / small
    voltage = brentq(lambda v: currents(v, delta)[0], 0, 100 * delta,
                     xtol=1e-15)
    open_heat = currents(voltage, delta)[1]
    particles, energy_flow = currents(0.0, delta)
    short_heat = energy_flow - eta * particles
    scale = delta * conductance
    return voltage / delta, open_heat / scale, short_heat / scale


for d in (1, 2, 3):
    a = (d + 1) / 2
    eta_test = -12.0
    seebeck, lorenz_open, lorenz_short = two_reservoir_ratios(d, eta_test, 1e-4)
    assert abs(seebeck - (a - eta_test)) < 1e-4
    assert abs(lorenz_open - a) < 2e-5
    assert abs(lorenz_short / (a + (a - eta_test)**2) - 1) < 2e-5
    assert lorenz_open < SOMMERFELD
    if d == 1:
        numeric_lorenz = []
    numeric_lorenz.append(lorenz_open)

# ---- Mode counting with periodic transverse boundaries ----
radius = 200.3  # k W / (2 pi)
integers = np.arange(-210, 211)
count_2d = np.sum(np.abs(integers) <= radius)
count_3d = np.sum(np.add.outer(integers**2, integers**2) <= radius**2)
k_times_width = 2 * np.pi * radius
assert abs(count_2d / (k_times_width / np.pi) - 1) < 5e-3
assert abs(count_3d / (k_times_width**2 / (4 * np.pi)) - 1) < 5e-3


def discrete_variance(energies):
    """Variance of transverse mode energies with Boltzmann weights."""
    p = np.exp(-energies)
    p = p / p.sum()
    mean = np.sum(p * energies)
    return np.sum(p * (energies - mean)**2)


line_energies = 1e-3 * np.arange(-250, 251)**2
plane_energies = np.add.outer(line_energies, line_energies).ravel()
assert abs(discrete_variance(line_energies) - 0.5) < 1e-8
assert abs(discrete_variance(plane_energies) - 1.0) < 1e-8

# ---- Energy integrals for general mode functions and Fermi statistics ----
t_nodes, t_weights = np.polynomial.legendre.leggauss(800)
t = 6 * (t_nodes + 1)
x_grid = t**2
x_weights = 6 * t_weights * 2 * t


def energy_variance(modes, eta=None):
    """Variance of x; eta=None means the nondegenerate limit."""
    if eta is None:
        thermal = np.exp(-x_grid)
    else:
        thermal = 0.25 / np.cosh((x_grid - eta) / 2)**2
    p = x_weights * modes * thermal
    p = p / p.sum()
    mean = np.sum(p * x_grid)
    return np.sum(p * (x_grid - mean)**2)


for d in (1, 2, 3):
    a = (d + 1) / 2
    modes = x_grid**(a - 1)
    z = np.exp(-7.0)
    first_order = a + z * 2**(-a) * a * (3 - a) / 2
    assert abs(energy_variance(modes, -7.0) - first_order) < 3 * z**2
    assert abs(energy_variance(modes, 60.0) - SOMMERFELD) < 0.01
    scan = [energy_variance(modes, eta) for eta in np.linspace(-10, 20, 61)]
    assert max(scan) < SOMMERFELD + 1e-9
for d in (5, 6):
    value = energy_variance(x_grid**((d - 1) / 2))
    assert (value < SOMMERFELD) == (d == 5)

# ---- Example: gated InSb well, rough typical values ----
temperature = 77.0            # K
well_nm = 20.0
width_nm = 1000.0
gate_nm = 500.0
bulk_mass = 0.014             # electron masses
gap_ev = 0.23
hole_mass = 0.4               # electron masses
mobility_cm2 = 1.0e5          # cm2/Vs
contact_fermi_ev = 0.05       # above the subband edge in the contacts
lattice_kappa = 10.0          # W/(m K), thin layer
eta_example = -5.0
step_kelvin = 1.0
a = 1.5

k_over_e = const.k / const.e  # V/K
kt_ev = k_over_e * temperature
hbar2_over_me = const.hbar**2 / (const.m_e * const.e) * 1e18  # eV nm2

# Two-band dispersion E(1 + alpha E) = hbar^2 k^2 / (2 m), hard-wall well.
alpha = 1 / gap_ev


def subband_edge(n):
    kinetic = hbar2_over_me * (n * np.pi / well_nm)**2 / (2 * bulk_mass)
    return (np.sqrt(1 + 4 * alpha * kinetic) - 1) / (2 * alpha)


edge_1, edge_2 = subband_edge(1), subband_edge(2)
mass = bulk_mass * (1 + 2 * alpha * edge_1)
mass_2 = bulk_mass * (1 + 2 * alpha * edge_2)
# The in-plane mass is checked against the curvature of the dispersion.
k_small = 1e-3
kinetic_sum = hbar2_over_me / (2 * bulk_mass) * (
    (np.pi / well_nm)**2 + k_small**2)
raised = (np.sqrt(1 + 4 * alpha * kinetic_sum) - 1) / (2 * alpha) - edge_1
assert abs(hbar2_over_me * k_small**2 / (2 * raised) / mass - 1) < 1e-3

k_thermal = np.sqrt(2 * mass * kt_ev / hbar2_over_me)  # 1/nm
thermal_modes = width_nm * k_thermal / np.pi
quantum_g = 2 * const.e**2 / const.h
conductance = quantum_g * thermal_modes * gamma(a) * np.exp(eta_example)

# Conductance formula against an explicit sum over periodic modes.
mode_numbers = np.arange(-2000, 2001)
periodic = (2 * np.pi * mode_numbers / (width_nm * k_thermal))**2
eta_low = -12.0
mode_sum = np.sum(1 / (np.exp(periodic - eta_low) + 1))
assert abs(mode_sum / (thermal_modes * gamma(a) * np.exp(eta_low)) - 1) < 1e-4

lorenz_si = a * k_over_e**2
heat_conductance = lorenz_si * temperature * conductance
seebeck_v = -k_over_e * (a - eta_example)
short_ratio = a + (a - eta_example)**2

# ---- Sizes of some neglected effects, as shifts of the Lorenz ratio ----
root_modes = np.sqrt(x_grid)
shift_degenerate = energy_variance(root_modes, eta_example) - a

beta = alpha / (1 + 2 * alpha * edge_1) * kt_ev
shift_nonparabolic = energy_variance(np.sqrt(x_grid * (1 + beta * x_grid))) - a

hard_wall = (np.pi * np.arange(1, 2001) / (width_nm * k_thermal))**2
shift_width = 1 + discrete_variance(hard_wall) - a
wall_conductance = quantum_g * np.sum(1 / (np.exp(hard_wall - eta_example) + 1))

# Parabolic barrier top U0 (1 - (2 z / L)^2): transmission is a smooth step.
barrier_ev = contact_fermi_ev - eta_example * kt_ev
barrier_quantum = np.sqrt(8 * barrier_ev * hbar2_over_me / mass) / gate_nm
step_width = barrier_quantum / (2 * np.pi * kt_ev)
longitudinal = (np.pi * step_width / np.sin(np.pi * step_width))**2
y = np.arange(-15, 50, 0.002)
p = np.exp(-y) / (1 + np.exp(-y / step_width))
p = p / p.sum()
numeric_longitudinal = np.sum(p * y**2) - np.sum(p * y)**2
assert abs(numeric_longitudinal - longitudinal) < 1e-7
shift_tunnel = longitudinal - 1

# Mean free path for backscattering by two roads: Landauer and Einstein.
mass_kg = mass * const.m_e
kt_joule = const.k * temperature
mobility = mobility_cm2 * 1e-4
path_landauer = (mass_kg * kt_joule * mobility * const.e
                 / (const.hbar**2 * quantum_g * k_thermal * 1e9 * gamma(a)))
forward_speed = np.sqrt(2 * kt_joule / (np.pi * mass_kg))
path_einstein = 2 * mobility * kt_joule / const.e / forward_speed
assert abs(path_landauer / path_einstein - 1) < 1e-8
path_nm = path_landauer * 1e9
critical_nm = gate_nm * np.sqrt(kt_ev / barrier_ev)
transmission = path_nm / (path_nm + critical_nm)
# Path proportional to energy, with the same mobility.
ratio = critical_nm / (path_nm / a)
shift_scatter = energy_variance(root_modes * x_grid / (x_grid + ratio)) - a


def mixture_shift(relative_weight, separation):
    """Variance added by a second group of carriers far away in energy."""
    share = relative_weight / (1 + relative_weight)
    return share * (1 - share) * separation**2


spacing = (edge_2 - edge_1) / kt_ev
shift_subband = mixture_shift(np.sqrt(mass_2 / mass) * np.exp(-spacing), spacing)
well_gap = (gap_ev + edge_1) / kt_ev
hole_weight = np.sqrt(hole_mass / mass) * np.exp(-well_gap - 2 * eta_example)
shift_holes = mixture_shift(hole_weight, well_gap + 2 * a)

finite_step = two_reservoir_ratios(2, eta_example, step_kelvin / temperature)[1]
linear_step = two_reservoir_ratios(2, eta_example, 1e-4)[1]
shift_step = finite_step - linear_step
shifts = [shift_degenerate, shift_nonparabolic, shift_width, shift_tunnel,
          shift_scatter, shift_subband, shift_holes, shift_step]
total_shift = np.sum(np.abs(shifts))
assert a + total_shift < SOMMERFELD

lattice_heat = lattice_kappa * well_nm * width_nm / gate_nm * 1e-9  # W/K
assert lattice_heat > heat_conductance

# ---- Printed numbers ----
for d, value in zip((1, 2, 3), numeric_lorenz):
    print(f"Lorenz ratio from currents, d={d}: {value:.5f} (k/e)^2")
print(f"Sommerfeld value: {SOMMERFELD:.4f} (k/e)^2")
print(f"Dimension where the two are equal: {2 * SOMMERFELD - 1:.3f}")
print(f"(k/e)^2: {k_over_e**2:.4e} V^2/K^2")
print("InSb well, rough input values:")
print(f"Temperature: {temperature:.0f} K")
print(f"Well thickness: {well_nm:.0f} nm")
print(f"Channel width: {width_nm:.0f} nm")
print(f"Gate length: {gate_nm:.0f} nm")
print(f"Bulk edge mass: {bulk_mass:.3f} m_e")
print(f"Hole mass: {hole_mass:.1f} m_e")
print(f"Bulk gap: {gap_ev:.2f} eV")
print(f"Mobility: {mobility_cm2:.0f} cm2/Vs")
print(f"Contact Fermi energy: {contact_fermi_ev:.3f} eV")
print(f"Lattice conductivity: {lattice_kappa:.0f} W/(m K)")
print(f"eta: {eta_example:.1f}")
print("Derived values, ballistic with hard well walls:")
print(f"kT: {kt_ev:.6f} eV")
print(f"First subband edge: {edge_1:.4f} eV")
print(f"Second subband edge: {edge_2:.4f} eV")
print(f"In-plane mass: {mass:.5f} m_e")
print(f"Thermal wavenumber: {k_thermal:.5f} 1/nm")
print(f"Modes at x=1: {thermal_modes:.3f}")
print(f"Conductance quantum 2e^2/h: {quantum_g * 1e6:.3f} uS")
print(f"Conductance G: {conductance * 1e6:.4f} uS")
print(f"G with hard side walls: {wall_conductance * 1e6:.4f} uS")
print(f"Seebeck coefficient: {seebeck_v * 1e6:.2f} uV/K")
print(f"Lorenz ratio, d=2: {lorenz_si:.4e} V^2/K^2")
print(f"Electronic heat conductance: {heat_conductance * 1e12:.4f} pW/K")
print(f"Zero-voltage heat ratio: {short_ratio:.3f} (k/e)^2")
print(f"Temperature difference: {step_kelvin:.1f} K")
print(f"Open-circuit voltage size: {-seebeck_v * step_kelvin * 1e6:.2f} uV")
print(f"Electronic heat flow: {heat_conductance * step_kelvin * 1e12:.4f} pW")
print("Some neglected effects, shifts in (k/e)^2:")
print(f"Degeneracy: {shift_degenerate:+.5f}")
print(f"Nonparabolic band: {shift_nonparabolic:+.5f}")
print(f"Finite channel width, hard side walls: {shift_width:+.5f}")
print(f"Barrier tunnelling and reflection: {shift_tunnel:+.5f}")
print(f"Scattering with path proportional to energy: {shift_scatter:+.5f}")
print(f"Second subband, hard well walls: {shift_subband:+.2e}")
print(f"Holes: {shift_holes:+.2e}")
print(f"Finite temperature difference, symmetric biases: {shift_step:+.2e}")
print(f"Sum of shift sizes: {total_shift:.4f}")
print(f"Barrier height above contact edge: {barrier_ev:.4f} eV")
print(f"Barrier energy quantum: {barrier_quantum:.5f} eV")
print(f"Mean free path for backscattering: {path_nm:.0f} nm")
print(f"Length of top kT of barrier: {critical_nm:.0f} nm")
print(f"Transmission with constant path and critical length: {transmission:.3f}")
print(f"Lattice heat conductance: {lattice_heat * 1e12:.3e} pW/K")
print(f"Lattice/electronic heat: {lattice_heat / heat_conductance:.2e}")
print("verified")
```

Output:

```
Lorenz ratio from currents, d=1: 1.00000 (k/e)^2
Lorenz ratio from currents, d=2: 1.50000 (k/e)^2
Lorenz ratio from currents, d=3: 2.00000 (k/e)^2
Sommerfeld value: 3.2899 (k/e)^2
Dimension where the two are equal: 5.580
(k/e)^2: 7.4258e-09 V^2/K^2
InSb well, rough input values:
Temperature: 77 K
Well thickness: 20 nm
Channel width: 1000 nm
Gate length: 500 nm
Bulk edge mass: 0.014 m_e
Hole mass: 0.4 m_e
Bulk gap: 0.23 eV
Mobility: 100000 cm2/Vs
Contact Fermi energy: 0.050 eV
Lattice conductivity: 10 W/(m K)
eta: -5.0
Derived values, ballistic with hard well walls:
kT: 0.006635 eV
First subband edge: 0.0543 eV
Second subband edge: 0.1589 eV
In-plane mass: 0.02061 m_e
Thermal wavenumber: 0.05992 1/nm
Modes at x=1: 19.072
Conductance quantum 2e^2/h: 77.481 uS
Conductance G: 8.8238 uS
G with hard side walls: 8.5227 uS
Seebeck coefficient: -560.13 uV/K
Lorenz ratio, d=2: 1.1139e-08 V^2/K^2
Electronic heat conductance: 7.5681 pW/K
Zero-voltage heat ratio: 43.750 (k/e)^2
Temperature difference: 1.0 K
Open-circuit voltage size: 560.13 uV
Electronic heat flow: 7.5681 pW
Some neglected effects, shifts in (k/e)^2:
Degeneracy: +0.00267
Nonparabolic band: +0.02777
Finite channel width, hard side walls: +0.00739
Barrier tunnelling and reflection: +0.01883
Scattering with path proportional to energy: +0.08396
Second subband, hard well walls: +4.54e-05
Holes: +5.02e-11
Finite temperature difference, symmetric biases: +4.73e-05
Sum of shift sizes: 0.1407
Barrier height above contact edge: 0.0832 eV
Barrier energy quantum: 0.00314 eV
Mean free path for backscattering: 699 nm
Length of top kT of barrier: 141 nm
Transmission with constant path and critical length: 0.832
Lattice heat conductance: 4.000e+05 pW/K
Lattice/electronic heat: 5.29e+04
verified
```
